**Conditional boron exponent in the four-electron etching model**

The program examines \(m=-d\ln R/d\ln C=\frac{4a}{a+c}\left[F_{1/2}/F_{-1/2}-d\delta/d\ln C-d\phi/d\ln C\right]\), where \(R\) is etch rate and \(C\) is active boron concentration. The Fermi integrals \(F_{\pm1/2}\) describe the holes, \(\delta\) and \(\phi\) are gap narrowing and downward surface bending in units of \(kT\), and \(a\) and \(c\) are the Helmholtz-potential responses of oxidation and reduction. It asserts that the derived reduction rate agrees with a four-state master equation, and that the open-circuit surface density agrees with a transport calculation at two lifetimes. It also asserts the exponent against a numerical derivative of the balanced rates: for one set of inputs these give 5.428 and 5.424. Further assertions cover the Fermi integrals, the exchange shift, the depletion well and the thermal electron flux. For the rough silicon parameters at 80 °C, with fixed bending and \(c=0\), the narrowed-gap exponent rises from 2.19 at \(2\times10^{19}\ \mathrm{cm^{-3}}\) to 5.20 at \(2\times10^{20}\ \mathrm{cm^{-3}}\). In this model with a single parabolic valence band, the exponent thus crosses four near \(1.4\times10^{20}\ \mathrm{cm^{-3}}\) and does not stay there. Silicon's coupled valence bands lower the exponent at these dopings, to about 2.3 instead of 3.19 at \(10^{20}\ \mathrm{cm^{-3}}\), and move the crossing above \(2\times10^{20}\ \mathrm{cm^{-3}}\). At \(10^{20}\ \mathrm{cm^{-3}}\) the capture ceiling is 0.019 nm/h for flat bands. The printed 366 nm/h for 0.30 V of bending multiplies this by \(e^\phi\) and is not a physical ceiling: the depletion well is only about 2 nm wide, and confinement keeps the gain in electron density below tenfold.

## Verification by program

```python
"""Boron etch stop of silicon in alkaline solution: conditional power law.

Result under test, with R = etch rate and C = active boron concentration:
  m = -dlnR/dlnC
    = 4*a/(a+c) * [F_half/F_minus - d(delta)/dlnC - d(phi)/dlnC]
F_half, F_minus: normalized Fermi integrals of order +1/2 and -1/2 at
eta=(Ev-EF)/kT; delta: gap narrowing/kT; phi: downward band bending/kT;
a, c: Helmholtz-potential sensitivities of oxidation and reduction.
The factor four requires three reversible captures before the fourth one.
Surface electrons are taken as classical, proportional to exp(phi); this
fails in a depletion well only a few nanometres wide.
Energies are in eV, lengths in nm and concentrations in cm^-3 unless noted.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, jv

# Round, rough inputs for a hot alkaline etch of boron-doped silicon
temperature = 353.15
hole_mass = 1.1
electron_dos_mass = 1.1
electron_flux_mass = 0.33
normal_mass = 0.9
gap = 1.11
permittivity = 11.7
silicon_density = 5.0e22
narrowing_at_1e20 = 0.10
bending = 0.30
reference = 1.0e20

q = const.e
kT = const.k * temperature / q
hbar2_over_2m0 = const.hbar**2 / (2 * const.m_e * q) * 1e18
coulomb = q / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9


def fermi(order, eta):
    """Normalized Fermi integral, order +0.5 or -0.5, with energy = x^2."""
    top = np.sqrt(max(eta, 0.0) + 42.0)
    power = 2 if order > 0 else 0
    factor = 4 / np.sqrt(np.pi) if order > 0 else 2 / np.sqrt(np.pi)
    value = quad(lambda x: x**power * expit(eta - x*x), 0, top,
                 epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return factor * value


def band_density(mass, temp=temperature):
    return 2 * (mass * const.m_e * const.k * temp
                / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def reduced_level(conc, temp=temperature, mass=hole_mass):
    target = conc / band_density(mass, temp)
    return brentq(lambda y: fermi(0.5, y) - target, -15, 60, xtol=1e-12)


def statistics_slope(conc, temp=temperature, mass=hole_mass):
    eta = reduced_level(conc, temp, mass)
    return fermi(0.5, eta) / fermi(-0.5, eta)


def cube_root_narrowing(conc, amplitude=narrowing_at_1e20):
    return amplitude * (conc / reference)**(1 / 3)


def exponent(conc, amplitude, temp=temperature, mass=hole_mass):
    thermal = const.k * temp / q
    return 4 * (statistics_slope(conc, temp, mass)
                - cube_root_narrowing(conc, amplitude) / (3 * thermal))


def log_electrons(conc, narrowing):
    eta = reduced_level(conc)
    return (np.log(band_density(electron_dos_mass))
            - (gap - narrowing(conc, eta)) / kT - eta)


def cycle_rate(density, capture, release):
    """Completed four-electron cycles per site from the master equation."""
    matrix = np.zeros((4, 4))
    for state in range(4):
        following = (state + 1) % 4
        rate = capture[state] * density
        matrix[following, state] += rate
        matrix[state, state] -= rate
        if state < 3:
            matrix[state, state + 1] += release[state]
            matrix[state + 1, state + 1] -= release[state]
    matrix[0] = 1
    occupation = np.linalg.solve(matrix, np.array([1.0, 0, 0, 0]))
    return capture[3] * density * occupation[3]


def cycle_order(u):
    top = 4/u + 6/u**2 + 6/u**3 + 4/u**4
    bottom = 4/u + 3/u**2 + 2/u**3 + 1/u**4
    return top / bottom


# Reduction kinetics: master equation against the derived rate and order
ones4, ones3 = np.ones(4), np.ones(3)
for u in (0.01, 0.1, 1.0, 10.0, 100.0):
    formula = 1 / (4/u + 3/u**2 + 2/u**3 + 1/u**4)
    assert np.isclose(cycle_rate(u, ones4, ones3), formula, rtol=1e-6)
    step = 0.01
    numeric = np.log(cycle_rate(u*np.exp(step), ones4, ones3)
                     / cycle_rate(u*np.exp(-step), ones4, ones3)) / (2*step)
    assert abs(numeric - cycle_order(u)) < 2e-4
capture = np.array([1.0, 2.0, 0.5, 1.5])
release = np.array([1.0, 0.7, 1.8])
low = 1e-3
limit = np.prod(capture) * low**4 / np.prod(release)
assert np.isclose(cycle_rate(low, capture, release), limit, rtol=0.01)
irreversible = cycle_rate(0.2, capture, np.zeros(3))
assert np.isclose(irreversible, 0.2 / np.sum(1/capture), rtol=1e-10)


# Electron transport and recombination in a bent-band layer
def surface_electrons(phi0, lifetime, net_flux, length=6.0):
    def equations(x, y):
        remaining = np.maximum(1 - x, 0)
        psi = phi0 * remaining**2
        slope = -2 * phi0 * remaining
        return np.vstack((y[0]*slope - y[1],
                          -(y[0]*np.exp(-psi) - 1) / lifetime))
    mesh = np.linspace(0, length, 241)
    guess = np.vstack((np.ones_like(mesh), np.zeros_like(mesh)))
    answer = solve_bvp(equations,
                       lambda left, right: np.array([left[1]-net_flux,
                                                     right[0]-1]),
                       mesh, guess, tol=1e-6, max_nodes=20000)
    assert answer.success
    return answer.y[0, 0]


open_short = surface_electrons(3.0, 0.3, 0.0)
open_long = surface_electrons(3.0, 30.0, 0.0)
assert np.isclose(open_short, np.exp(3), rtol=1e-4)
assert np.isclose(open_long, np.exp(3), rtol=1e-4)
for lifetime in (0.3, 30.0):
    diffusion = np.sqrt(lifetime)
    predicted = 1 + diffusion * np.tanh(6 / diffusion)
    assert np.isclose(surface_electrons(0.0, lifetime, 1.0),
                      predicted, rtol=1e-4)

# Fermi statistics: polylogarithm, derivative and both limiting laws
for eta in (-2.0, 0.0, 2.0):
    poly = -float(mp.re(mp.polylog(mp.mpf(3)/2, -mp.e**eta)))
    assert np.isclose(fermi(0.5, eta), poly, rtol=1e-8)
    derivative = (fermi(0.5, eta+1e-3) - fermi(0.5, eta-1e-3)) / 2e-3
    assert np.isclose(derivative, fermi(-0.5, eta), rtol=1e-6)
assert abs(fermi(0.5, -9)/fermi(-0.5, -9) - 1) < 1e-3
assert abs(fermi(0.5, 40)/fermi(-0.5, 40)/(80/3) - 1) < 3e-3

# Hole density from counting states in k space
thermal_k = np.sqrt(hole_mass * kT / hbar2_over_2m0)
counted = quad(lambda k: k*k/np.pi**2 * expit(2-(k/thermal_k)**2),
               0, 8*thermal_k, epsabs=1e-13)[0] * 1e21
assert np.isclose(counted, band_density(hole_mass)*fermi(0.5, 2), rtol=1e-7)

# Full balance: solve for Helmholtz potential, then differentiate the rate
anodic, cathodic = 0.8, 0.2
phi_reference, phi_power = 3.0, 0.3


def log_surface(conc):
    phi = phi_reference * (conc/reference)**(-phi_power)
    return log_electrons(conc, lambda c, y: cube_root_narrowing(c)) + phi


base_log = log_surface(reference)
base_rate = cycle_rate(3e-3, capture, release)


def balanced_log_rate(conc):
    density = 3e-3 * np.exp(log_surface(conc) - base_log)

    def imbalance(v):
        constants = capture.copy()
        constants[3] *= np.exp(-cathodic*v)
        return (np.log(base_rate) + anodic*v
                - np.log(cycle_rate(density, constants, release)))
    root = brentq(imbalance, -5, 5, xtol=1e-12)
    return np.log(base_rate) + anodic*root


step = 0.02
numeric_m = -(balanced_log_rate(reference*np.exp(step))
              - balanced_log_rate(reference*np.exp(-step))) / (2*step)
formula_m = anodic/(anodic+cathodic) * (
    exponent(reference, narrowing_at_1e20) + 4*phi_power*phi_reference)
assert np.isclose(numeric_m, formula_m, rtol=0.01)


# Unscreened exchange shift: real-space zero-temperature integral as check
def exchange_shift(conc, eta):
    return coulomb * thermal_k * fermi(-0.5, eta) / np.sqrt(np.pi)


eta_cold = 55.0
density_nm = band_density(hole_mass)*fermi(0.5, eta_cold)*1e-21
fermi_k = (3*np.pi**2*density_nm)**(1/3)
radial = sum(quad(lambda x: (np.sin(x)-x*np.cos(x))/x**2,
                  max(j*np.pi, 1e-5), (j+1)*np.pi)[0] for j in range(20))
real_space = 2/np.pi * coulomb * fermi_k * radial
assert np.isclose(exchange_shift(0, eta_cold), real_space, rtol=2e-3)
h = 0.01
exchange_m = -4*(log_electrons(reference*np.exp(h), exchange_shift)
                 - log_electrons(reference*np.exp(-h), exchange_shift))/(2*h)


# Depletion electrostatics and the consequence of fixed surface charge
def depletion_width(conc, volts):
    return np.sqrt(2*const.epsilon_0*permittivity*volts/(q*conc*1e6))*1e9


width = depletion_width(reference, bending)
sheet = reference * width*1e-7


def bending_from_sheet(conc):
    edge = sheet/conc*1e-2
    field = lambda x: q*conc*1e6*(edge-x)/(const.epsilon_0*permittivity)
    return quad(field, 0, edge)[0]


assert np.isclose(bending_from_sheet(reference), bending, rtol=1e-8)
charge_extra = -4*(bending_from_sheet(reference*np.exp(h))
                   - bending_from_sheet(reference*np.exp(-h)))/(2*h*kT)
assert np.isclose(charge_extra, 4*bending/kT, rtol=1e-3)

# Last bound state of the sharp-edged well: Bessel zero against a matrix
zero = brentq(lambda x: jv(-0.25, x), 1.5, 2.5)
critical_strength = 4*zero**2
points = 400
spacing = 1/points
grid = np.arange(1, points+1)*spacing
kinetic = (np.diag(np.full(points, 2.0))
           + np.diag(np.full(points-1, -1.0), 1)
           + np.diag(np.full(points-1, -1.0), -1))/spacing**2
kinetic[-1, -2] = -2/spacing**2
inverse = np.linalg.solve(kinetic, np.diag((1-grid)**2))
matrix_strength = 1/np.max(np.linalg.eigvals(inverse).real)
assert np.isclose(matrix_strength, critical_strength, rtol=1e-3)
inverse_mass = hbar2_over_2m0/normal_mass
strength = bending*width**2/inverse_mass
critical_boron = reference*strength/critical_strength


def lowest_level(conc):
    dx = 0.02
    x = np.arange(dx, 30, dx)
    edge = depletion_width(conc, bending)
    potential = -bending*np.maximum(1-x/edge, 0)**2
    return eigh_tridiagonal(2*inverse_mass/dx**2+potential,
                            np.full(len(x)-1, -inverse_mass/dx**2),
                            select='i', select_range=(0, 0))[0][0]


level = lowest_level(reference)
assert (level < 0) == (reference < critical_boron)
assert lowest_level(0.7*critical_boron) < 0
assert lowest_level(1.3*critical_boron) > 0

# Thermal impingement ceiling on capture of conduction electrons
speed = np.sqrt(const.k*temperature/(2*np.pi*electron_flux_mass*const.m_e))
sigma = np.sqrt(const.k*temperature/(electron_flux_mass*const.m_e))
one_way = sigma*quad(lambda x: x*np.exp(-x*x/2)/np.sqrt(2*np.pi), 0, 12)[0]
assert np.isclose(speed, one_way, rtol=1e-8)
bulk_n = np.exp(log_electrons(reference,
                              lambda c, y: cube_root_narrowing(c)))
flat_ceiling = bulk_n*speed*100/(4*silicon_density)*1e7*3600
bent_ceiling = flat_ceiling*np.exp(bending/kT)
needed_bending = kT*np.log(100/flat_ceiling)

# Rate ratios and the crossing of exponent four
crossing = brentq(lambda c: exponent(c, narrowing_at_1e20)-4, 5e19, 3e20)
needed_narrowing = 3*kT*(statistics_slope(reference)-1)
eta_ref = reduced_level(reference)
log_narrow = lambda c: log_electrons(c, lambda x, y: cube_root_narrowing(x))
log_rigid = lambda c: log_electrons(c, lambda x, y: 0.0)
fall_narrow = np.exp(4*(log_narrow(5e19)-log_narrow(2e20)))
fall_rigid = np.exp(4*(log_rigid(5e19)-log_rigid(2e20)))
integral = quad(lambda z: exponent(np.exp(z), narrowing_at_1e20),
                np.log(5e19), np.log(2e20), epsabs=1e-7)[0]
assert np.isclose(np.log(fall_narrow), integral, rtol=1e-6)

print(f"Temperature: {temperature:.2f} K; kT: {kT*1000:.2f} meV")
print(f"Hole DOS mass: {hole_mass:.2f} m0")
print(f"Electron DOS mass: {electron_dos_mass:.2f} m0")
print(f"Electron flux mass: {electron_flux_mass:.2f} m0")
print(f"Well normal mass: {normal_mass:.2f} m0")
print(f"Gap: {gap:.2f} eV; relative permittivity: {permittivity:.1f}")
print(f"Silicon atom density: {silicon_density:.2e} cm^-3")
print(f"Valence density Nv: {band_density(hole_mass):.3e} cm^-3")
print(f"Conduction density Nc: {band_density(electron_dos_mass):.3e} cm^-3")
print(f"Narrowing at 1e20: {narrowing_at_1e20:.3f} eV")
for u in (0.01, 0.1, 1.0, 10.0):
    print(f"Reaction order at u={u:g}: {cycle_order(u):.3f}")
print(f"Open-circuit n_s/n_b, phi=3, lifetime 0.3: {open_short:.3f}")
print(f"Open-circuit n_s/n_b, phi=3, lifetime 30: {open_long:.3f}")
print("C (cm^-3), eta, statistics slope, m rigid, m narrowed:")
for conc in (2e19, 5e19, 1e20, 2e20):
    print(f"{conc:.1e}, {reduced_level(conc):.3f}, "
          f"{statistics_slope(conc):.3f}, {exponent(conc, 0):.2f}, "
          f"{exponent(conc, narrowing_at_1e20):.2f}")
print(f"Narrowed m equals 4 at C: {crossing:.3e} cm^-3")
print(f"Narrowing needed for m=4 at 1e20: {needed_narrowing:.4f} eV")
print(f"Rate fall 5e19 to 2e20, rigid: {fall_rigid:.4g} times")
print(f"Rate fall 5e19 to 2e20, narrowed: {fall_narrow:.4g} times")
print(f"Same fall for inverse fourth power: {(2e20/5e19)**4:.0f} times")
print(f"Mean narrowed m over that range: {np.log(fall_narrow)/np.log(4):.2f}")
print(f"Exchange shift at 1e20: {exchange_shift(0, eta_ref):.4f} eV")
print(f"m at 1e20 with thermal exchange: {exchange_m:.2f}")
print(f"m at 1e20, 383.15 K: {exponent(reference, 0.1, 383.15):.2f}")
print(f"m at 1e20, hole mass 1.3: {exponent(reference, 0.1, mass=1.3):.2f}")
print(f"Balance test a, c: {anodic:.1f}, {cathodic:.1f}")
print(f"Balance test phi at 1e20: {phi_reference:.1f}")
print(f"Balance test phi varies as C^(-{phi_power:.1f})")
print(f"Balance test m, numeric: {numeric_m:.3f}; formula: {formula_m:.3f}")
print(f"Helmholtz factor a/(a+c): {anodic/(anodic+cathodic):.2f}")
print(f"Band bending: {bending:.2f} V; phi: {bending/kT:.2f}")
print(f"Depletion width at 1e20: {width:.3f} nm")
print(f"Extra m for fixed surface charge, classical sharp edge: {charge_extra:.2f}")
print(f"First zero of J_(-1/4): {zero:.4f}")
print(f"Critical well strength: {critical_strength:.3f}")
print(f"Well strength at 1e20: {strength:.3f}")
print(f"Sharp-edged well level at 1e20: {level*1000:.2f} meV")
print(f"Sharp-edged well loses last bound state at C: {critical_boron:.3e} cm^-3")
print(f"Bulk electrons at 1e20: {bulk_n:.3e} cm^-3")
print(f"One-way thermal speed factor: {speed*100:.3e} cm/s")
print(f"Capture ceiling, flat bands: {flat_ceiling:.3e} nm/h")
print(f"Capture ceiling, 0.3 V bending, no confinement: {bent_ceiling:.1f} nm/h")
print(f"Bending needed for a 100 nm/h ceiling, no confinement: {needed_bending:.3f} V")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 353.15 K; kT: 30.43 meV
Hole DOS mass: 1.10 m0
Electron DOS mass: 1.10 m0
Electron flux mass: 0.33 m0
Well normal mass: 0.90 m0
Gap: 1.11 eV; relative permittivity: 11.7
Silicon atom density: 5.00e+22 cm^-3
Valence density Nv: 3.698e+19 cm^-3
Conduction density Nc: 3.698e+19 cm^-3
Narrowing at 1e20: 0.100 eV
Reaction order at u=0.01: 3.980
Reaction order at u=0.1: 3.780
Reaction order at u=1: 2.000
Reaction order at u=10: 1.079
Open-circuit n_s/n_b, phi=3, lifetime 0.3: 20.086
Open-circuit n_s/n_b, phi=3, lifetime 30: 20.086
C (cm^-3), eta, statistics slope, m rigid, m narrowed:
2.0e+19, -0.425, 1.188, 4.75, 2.19
5.0e+19, 0.771, 1.461, 5.84, 2.37
1.0e+20, 1.918, 1.892, 7.57, 3.19
2.0e+20, 3.476, 2.680, 10.72, 5.20
Narrowed m equals 4 at C: 1.415e+20 cm^-3
Narrowing needed for m=4 at 1e20: 0.0814 eV
Rate fall 5e19 to 2e20, rigid: 4.993e+04 times
Rate fall 5e19 to 2e20, narrowed: 108.9 times
Same fall for inverse fourth power: 256 times
Mean narrowed m over that range: 3.38
Exchange shift at 1e20: 0.0931 eV
m at 1e20 with thermal exchange: 0.73
m at 1e20, 383.15 K: 3.14
m at 1e20, hole mass 1.3: 2.44
Balance test a, c: 0.8, 0.2
Balance test phi at 1e20: 3.0
Balance test phi varies as C^(-0.3)
Balance test m, numeric: 5.424; formula: 5.428
Helmholtz factor a/(a+c): 0.80
Band bending: 0.30 V; phi: 9.86
Depletion width at 1e20: 1.970 nm
Extra m for fixed surface charge, classical sharp edge: 39.43
First zero of J_(-1/4): 2.0063
Critical well strength: 16.101
Well strength at 1e20: 27.493
Sharp-edged well level at 1e20: -14.85 meV
Sharp-edged well loses last bound state at C: 1.708e+20 cm^-3
Bulk electrons at 1e20: 2.096e+04 cm^-3
One-way thermal speed factor: 5.081e+06 cm/s
Capture ceiling, flat bands: 1.917e-02 nm/h
Capture ceiling, 0.3 V bending, no confinement: 366.4 nm/h
Bending needed for a 100 nm/h ceiling, no confinement: 0.260 V
ALL CHECKS PASSED
```
